**Work-function extremum of a depolarizing adsorbate layer**

In Topping's model the work-function change is −4πμ0N/(1 + 9αN^(3/2)) in atomic units, and its single extremum lies at 9αN^(3/2) = 2. Here N is the areal density, α the polarizability volume and μ0 the fixed bare dipole normal to the surface. The program asserts that the extremum found from the coupled dipole equations on a periodic square array agrees with this formula to within 0.5% in density. It also asserts the potential step from an explicit lattice sum, the curvature at the extremum and the stability against changes of the normal dipoles. For α = 25 Å³ and μ0 = 0.90 e Å, the output gives a density of 0.0429 Å⁻² and a work-function change of −2.33 eV. Neighbour images at a height of 1.5 Å move the extremum to 0.050 Å⁻² and −1.80 eV, while two-level saturation alone, with a gap of 2 eV, moves it to 0.057 Å⁻² and −2.54 eV. Random vacancies at nearly the same density lower the mean dipole by about 4% relative to an ordered layer.

## Numerical verification

```python
# Result under test: for a uniformly spaced layer of polarizable dipoles,
#   dPhi(N) = -4 pi mu0 N / (1 + 9 alpha N^(3/2))   (atomic units)
# has its single extremum at 9 alpha N^(3/2) = 2.
# N: areal density, alpha: polarizability volume, mu0: bare normal dipole,
# k: lattice constant of the sum of 1/R^3 at unit density (rounded to 9).
# Numbers use angstrom, e*angstrom and eV; COULOMB = e^2/(4 pi eps0).
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10   # eV angstrom
ALPHA = 25.0         # angstrom^3
MU0 = 0.9            # e angstrom
PHI_CLEAN = 4.5      # eV
HEIGHT = 1.5         # angstrom, dipole above image plane
GAP = 2.0            # eV, two-level adsorbate
SITE_DENSITY = 0.05  # angstrom^-2, lattice with vacancies
TEMPERATURE = 300.0  # K
CUT = 300.0          # cutoff radius of lattice sums at unit density


def lattice_radii(v1, v2):
    """Distances from the origin to all other points within CUT."""
    m = np.arange(-400, 401)
    i, j = np.meshgrid(m, m, indexing="ij")
    r = np.hypot(i * v1[0] + j * v2[0], i * v1[1] + j * v2[1]).ravel()
    return r[(r > 1e-9) & (r < CUT)]


def peak(function, low, high, points=60):
    """Position of the largest value: coarse scan, then refinement."""
    grid = np.linspace(low, high, points)
    best = int(np.argmax([function(x) for x in grid]))
    assert 0 < best < points - 1, "extremum is not interior"
    fit = minimize_scalar(lambda x: -function(x), method="bounded",
                          bounds=(grid[best - 1], grid[best + 1]),
                          options={"xatol": 1e-9})
    return fit.x


# Lattice constants from direct sums with a continuum tail
side = np.sqrt(2 / np.sqrt(3))
r_square = lattice_radii((1, 0), (0, 1))
r_triangle = lattice_radii((side, 0), (side / 2, side * np.sqrt(3) / 2))
k_square = np.sum(r_square**-3) + 2 * np.pi / CUT
k_triangle = np.sum(r_triangle**-3) + 2 * np.pi / CUT
assert abs(k_square / 9 - 1) < 0.015 and abs(k_triangle / 9 - 1) < 0.015
assert k_triangle < 9 < k_square

# Potential step of a discrete array: explicit sum at height z, both sides
z = 3.0
one_side = (1 / z**2 + np.sum(z / (r_square**2 + z**2)**1.5)
            + 2 * np.pi * z / np.hypot(CUT, z))
assert abs(2 * one_side / (4 * np.pi) - 1) < 1e-4

# Periodic interaction matrix of an n x n square array at unit density
n, images = 20, 30
offset = np.arange(n)
offset = np.where(offset >= n // 2, offset - n, offset)
shift = n * np.arange(-images, images + 1)
x2 = (offset[:, None] + shift[None, :]).astype(float)**2
kernel = np.zeros((n, n))
for a in range(n):
    for b in range(n):
        d2 = x2[a][:, None] + x2[b][None, :]
        kernel[a, b] = np.sum(d2[d2 > 0]**-1.5)
kernel += 4 * np.sqrt(2) / ((images + 0.5) * n) / n**2   # far tail
ia, ib = np.divmod(np.arange(n * n), n)
matrix = kernel[(ia[:, None] - ia) % n, (ib[:, None] - ib) % n]
eigenvalues = np.linalg.eigvalsh(matrix)
assert abs(eigenvalues[-1] - k_square) < 1e-3
softest = -eigenvalues[0]
# the softest normal pattern is the alternating one
alternating = (-1.0)**(ia + ib)
assert np.allclose(matrix @ alternating, -softest * alternating, atol=1e-6)


def solved_moment(density, sites=None):
    """Mean dipole from the coupled linear equations of all adsorbates."""
    m = matrix if sites is None else matrix[np.ix_(sites, sites)]
    size = len(m)
    system = np.eye(size) + ALPHA * density**1.5 * m
    return np.mean(np.linalg.solve(system, np.full(size, MU0)))


def topping_moment(density, k=9.0):
    return MU0 / (1 + k * ALPHA * density**1.5)


def work_change(density, moment):
    return -4 * np.pi * COULOMB * density * moment


# Extremum: derived formula against the solved coupled equations
n_ext = (2 / (9 * ALPHA))**(2 / 3)
n_solved = peak(lambda d: d * solved_moment(d), 0.005, 0.12)
assert abs(n_solved / (2 / (k_square * ALPHA))**(2 / 3) - 1) < 2e-4
assert abs(n_solved / n_ext - 1) < 0.005
mu_ext = topping_moment(n_ext)
phi_ext = work_change(n_ext, mu_ext)
mu_solved = solved_moment(n_solved)
assert abs(mu_solved / (MU0 / 3) - 1) < 1e-3
phi_solved = work_change(n_solved, mu_solved)
assert abs(phi_solved / (-4 * np.pi / 3 * COULOMB * MU0 * n_ext) - 1) < 0.005
# only one turning point over six decades of density
wide = np.logspace(-5, 1, 4001)
slopes = np.sign(np.diff(wide * topping_moment(wide)))
assert np.count_nonzero(np.diff(slopes)) == 1 and slopes[0] > 0


# Shape around the extremum, from the solved equations
def solved_ratio(u):
    return work_change(u * n_solved, solved_moment(u * n_solved)) / phi_solved


for u in (0.5, 2.0):
    assert abs(solved_ratio(u) - 3 * u / (1 + 2 * u**1.5)) < 1e-3
step = 0.01
curvature = (solved_ratio(1 + step) - 2 + solved_ratio(1 - step)) / step**2
assert abs(curvature + 0.5) < 5e-3

# Stability of the uniform solution against changes of the normal dipoles
n_stable = (1 / (softest * ALPHA))**(2 / 3)
lowest = 1 + ALPHA * n_ext**1.5 * eigenvalues[0]
assert lowest > 0 and n_stable > n_ext


# Neglected effect 1: images of the neighbours in the metal
def image_sum(density, distance):
    """Depolarizing sum of neighbour images at vertical separation distance."""
    r = r_square / np.sqrt(density)
    cut = CUT / np.sqrt(density)
    s = r**2 + distance**2
    tail = 2 * np.pi * density * cut**2 / (cut**2 + distance**2)**1.5
    return np.sum((r**2 - 2 * distance**2) / s**2.5) + tail


def image_moment(density, height):
    total = k_square * density**1.5 + image_sum(density, 2 * height)
    return MU0 / (1 + ALPHA * total)


# a full distant image layer gives no field, so the neighbours give 2/z^3
assert abs(image_sum(1.0, 3.0) / (2 / 27) - 1) < 1e-3
n_contact = peak(lambda d: d * image_moment(d, 0.01), 0.005, 0.12)
assert abs(n_contact / (1 / (k_square * ALPHA))**(2 / 3) - 1) < 1e-3
n_image = peak(lambda d: d * image_moment(d, HEIGHT), 0.005, 0.15)
phi_image = work_change(n_image, image_moment(n_image, HEIGHT))
phi_image_same = work_change(n_ext, image_moment(n_ext, HEIGHT))
image_ratio = image_sum(n_ext, 2 * HEIGHT) / (k_square * n_ext**1.5)

# Neglected effect 2: saturation of a two-level adsorbate with the same alpha
transition = np.sqrt(ALPHA * GAP / (2 * COULOMB))   # e angstrom


def induced(field):
    """Induced dipole; field in e/angstrom^2."""
    ratio = 2 * transition * COULOMB * field / GAP
    return ALPHA * field / np.sqrt(1 + ratio**2)


field_ext = 9 * mu_ext * n_ext**1.5
coupling = -transition * COULOMB * field_ext
state = np.linalg.eigh(np.array([[0, coupling], [coupling, GAP]]))[1][:, 0]
assert abs(2 * transition * state[0] * state[1] - induced(field_ext)) < 1e-9


def saturated_moment(density):
    c = 9 * density**1.5
    return brentq(lambda m: m - MU0 + induced(c * m), 0, MU0, xtol=1e-14)


n_sat = peak(lambda d: d * saturated_moment(d), 0.005, 0.15)
phi_sat = work_change(n_sat, saturated_moment(n_sat))

# Neglected effect 3: random vacancies at nearly the extremal density
rng = np.random.default_rng(7)
occupied = int(round(n_ext / SITE_DENSITY * n * n))
n_vacancy = SITE_DENSITY * occupied / n**2
samples = np.array([solved_moment(SITE_DENSITY,
                    rng.choice(n * n, occupied, replace=False))
                    for _ in range(60)])
ordered = topping_moment(n_vacancy, k_square)
vacancy_change = 100 * (samples.mean() / ordered - 1)
vacancy_error = 100 * samples.std(ddof=1) / np.sqrt(len(samples)) / ordered
assert abs(vacancy_change) < 20 and vacancy_error < 1

# Neglected effect 4: thermal energy against nearest-neighbour repulsion
spacing = n_ext**-0.5
pair_energy = COULOMB * mu_ext**2 / spacing**3
thermal = sc.k * TEMPERATURE / sc.e

print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"lattice constant k, square: {k_square:.4f}")
print(f"lattice constant k, triangular: {k_triangle:.4f}")
print(f"input polarizability volume: {ALPHA:.1f} angstrom^3")
print(f"input bare dipole: {MU0:.2f} e angstrom")
print(f"input clean work function: {PHI_CLEAN:.2f} eV")
print(f"extremal density, formula with 9: {n_ext:.5f} angstrom^-2")
print(f"  the same in cm^-2: {n_ext * 1e16:.3e} cm^-2")
print(f"extremal density, coupled equations: {n_solved:.5f} angstrom^-2")
print(f"square-lattice spacing at extremum: {spacing:.3f} angstrom")
print(f"dipole at extremum: {mu_ext:.4f} e angstrom")
print(f"depolarizing field size: {COULOMB * field_ext:.4f} V/angstrom")
print(f"work-function change, formula: {phi_ext:.3f} eV")
print(f"work-function change, coupled equations: {phi_solved:.3f} eV")
print(f"work function at extremum: {PHI_CLEAN + phi_ext:.3f} eV")
for u in (0.5, 2.0):
    value = work_change(u * n_ext, topping_moment(u * n_ext))
    print(f"uniform-state change at {u:.1f} x extremal density: {value:.3f} eV,"
          f" fraction {value / phi_ext:.4f}")
print(f"curvature of scaled curve at its top: {curvature:.4f}")
print(f"alternating-pattern constant s: {softest:.4f}")
print(f"lowest normal stability eigenvalue at extremum: {lowest:.4f}")
print(f"uniform state, normal stability up to: {n_stable:.5f} angstrom^-2")
print(f"input height above image plane: {HEIGHT:.2f} angstrom")
print(f"neighbour-image field / direct field: {image_ratio:.3f}")
print(f"change at formula density with images: {phi_image_same:.3f} eV")
print(f"extremal density with images: {n_image:.5f} angstrom^-2")
print(f"extremal change with images: {phi_image:.3f} eV")
print(f"extremal density, image height to zero: {n_contact:.5f} angstrom^-2")
print(f"input two-level gap: {GAP:.2f} eV")
print(f"two-level transition dipole: {transition:.4f} e angstrom")
print(f"extremal density with saturation: {n_sat:.5f} angstrom^-2")
print(f"extremal change with saturation: {phi_sat:.3f} eV")
print(f"input site density for vacancies: {SITE_DENSITY:.3f} angstrom^-2")
print(f"density with vacancies: {n_vacancy:.5f} angstrom^-2")
print(f"vacancy effect on mean dipole: {vacancy_change:.2f} percent")
print(f"  standard error of that mean: {vacancy_error:.2f} percent")
print(f"direct nearest-neighbour repulsion: {pair_energy:.4f} eV")
print(f"thermal energy kT at {TEMPERATURE:.0f} K: {thermal:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
lattice constant k, square: 9.0336
lattice constant k, triangular: 8.8927
input polarizability volume: 25.0 angstrom^3
input bare dipole: 0.90 e angstrom
input clean work function: 4.50 eV
extremal density, formula with 9: 0.04291 angstrom^-2
  the same in cm^-2: 4.291e+14 cm^-2
extremal density, coupled equations: 0.04280 angstrom^-2
square-lattice spacing at extremum: 4.827 angstrom
dipole at extremum: 0.3000 e angstrom
depolarizing field size: 0.3456 V/angstrom
work-function change, formula: -2.329 eV
work-function change, coupled equations: -2.324 eV
work function at extremum: 2.171 eV
uniform-state change at 0.5 x extremal density: -2.047 eV, fraction 0.8787
uniform-state change at 2.0 x extremal density: -2.100 eV, fraction 0.9013
curvature of scaled curve at its top: -0.5000
alternating-pattern constant s: 2.6459
lowest normal stability eigenvalue at extremum: 0.4120
uniform state, normal stability up to: 0.06114 angstrom^-2
input height above image plane: 1.50 angstrom
neighbour-image field / direct field: 0.443
change at formula density with images: -1.794 eV
extremal density with images: 0.04970 angstrom^-2
extremal change with images: -1.799 eV
extremal density, image height to zero: 0.02697 angstrom^-2
input two-level gap: 2.00 eV
two-level transition dipole: 1.3176 e angstrom
extremal density with saturation: 0.05692 angstrom^-2
extremal change with saturation: -2.538 eV
input site density for vacancies: 0.050 angstrom^-2
density with vacancies: 0.04288 angstrom^-2
vacancy effect on mean dipole: -4.08 percent
  standard error of that mean: 0.02 percent
direct nearest-neighbour repulsion: 0.0115 eV
thermal energy kT at 300 K: 0.0259 eV
done: every assertion held
```
